Oxygen chemical potential of an electrode in equilibrium with liquid water, part 2

A solid stands in water under a potentiostat and exchanges oxygen with the water. The question is which oxygen chemical potential μ_O, per atom, it then has. Its zero is half of O₂ gas at p° = 1 bar and the same temperature T: Δμ_O = μ_O − ½μ°_O2(T). The superscript ° marks a standard state: ideal gas or pure liquid at 1 bar.

Energies are in eV, e > 0 is the elementary charge, k_B the Boltzmann constant, G a Gibbs energy, S a standard entropy and V a volume. The liquid water has chemical potential μ_w and activity a_w (1 if pure). The electrochemical potentials of proton and electron are η_H and η_e, with η_e,ref for electrons in the reference metal. U_RHE is the working potential against a hydrogen electrode (H₂ at 1 bar) in the same solution, and U_SHE that against the standard one, with proton activity one. Then

η_e − η_e,ref = −eU_RHE.  (3)

η_H + η_e = ½μ°_H2 − eU_RHE.  (4)

μ_O = μ_w − 2(½μ°_H2 − eU_RHE)
    = μ_w − μ°_H2 + 2eU_RHE.  (5)

With the formation free energy Δ_fG° and entropy Δ_fS° of liquid water,

E° = −Δ_fG°/(2e),  (6)

the law is

Δμ_O = 2e(U_RHE − E°) + k_BT ln a_w.  (7)

The two scales are related by

U_RHE = U_SHE + (k_BT ln10/e) pH.  (8)

For pure water, O₂ gas with the same oxygen chemical potential has the pressure p given by

p/p° = exp[4e(U_RHE − E°)/(k_BT)].  (11)

At 298.15 K, k_BT = 0.02569 eV, TΔ_fS° = −0.5046 eV, and T × S of O₂ is 0.6339 eV. Data for the liquid give E° = 1.2289 V. Data for the vapour, with its saturation pressure p_sat = 0.0317 bar, give 1.2288 V. The standard Gibbs energy of a gas molecule, counted from its enthalpy at 0 K, is g(T) − H(0), calculated from the molecule's partition function.

Q: All of this is one chain of substitutions. A wrong sign early on would have been carried to the end. Can the law be confronted with something that does not use it?

A: Take a small vessel in which O₂ molecules form from water and turn back into it, and count the molecules. For each O₂, two water molecules are used up and four protons and four electrons are released. Without the O₂ molecule's own motion in the vessel, N molecules therefore bring the Boltzmann factor exp{N[2μ_w − 4(η_H + η_e)]/(k_BT)}, where μ_w belongs to the water and η_H and η_e are the electrochemical potentials of proton and electron. The gas contributes Q^N/N!, with Q the partition function of one O₂ molecule in the vessel.

From μ°_O2 = −k_BT ln(Q/N_s) we have Q = N_s exp[−μ°_O2/(k_BT)], where N_s = p°V/(k_BT) is the number of molecules at 1 bar. The statistical weight of N molecules is thus

w(N) = z^N/N!,
z = N_s exp{−[μ°_O2 − 2μ_w + 4(η_H + η_e)]/(k_BT)}.

The mean number ⟨N⟩ follows by summing N w(N) and dividing by the sum of w(N). The ideal-gas pressure is then p = p°⟨N⟩/N_s, and Δμ_O = ½k_BT ln(⟨N⟩/N_s).

The sum was carried out term by term for a vessel of 100000 nm³, where N_s = 2429.3. The inputs were U_SHE and pH, which enter through η_H + η_e = ½μ°_H2 − k_BT ln10 · pH − eU_SHE, and μ_w came from the vapour. The law was evaluated with E° from the liquid data:

pH 0, U_SHE = 1.19 V: ⟨N⟩ = 5.7, sum −0.0777 eV, law −0.0778 eV.
pH 7, U_SHE = 0.80 V: ⟨N⟩ = 245.2, sum −0.0295 eV, law −0.0296 eV.
pH 13, U_SHE = 0.45 V: ⟨N⟩ = 530.4, sum −0.0195 eV, law −0.0196 eV.

For the middle line the arithmetic of the law is U_RHE = 0.80 + 7 × 0.05916 = 1.2141 V, and 2 × (1.2141 − 1.2289) = −0.0296 eV. Raising the potential from 1.19 V to 1.23 V at pH 0 gave a slope of 2.00000 eV per volt. A wrong sign of the electron energy, a wrong electron count or a reversed pH term in one of the two calculations would have spoiled this agreement. An error in a premise that both share, such as relation (3) between electron energy and potential, would not show up here. The mean of the weights z^N/N! is z itself, so the comparison tests the bookkeeping and the consistency of the thermochemical data. It does not show that a real electrode reaches equilibrium.

Q: That is my next objection. Above 1.23 V water decomposes and oxygen bubbles off. How can you speak of equilibrium with water there?

A: Full equilibrium is then impossible if the gas is held at 1 bar. Releasing one O₂ molecule at that pressure changes the free energy by −4e(U_RHE − E°), which at 1.500 V is −1.08 eV. The law still holds if the solid exchanges oxygen with water much faster than it loses oxygen as O₂.

If the two rates are comparable, one can still give limits. Suppose that oxygen passes from water into a surface pool and from there into gas at 1 bar, in a steady state, and that both atoms of each O₂ molecule come from the pool. Each step must run downhill in free energy. The first requires Δμ_O in the pool to lie below the water value, and the second requires it to lie above zero. Hence, for U_RHE > E°,

0 < Δμ_O(pool) < 2e(U_RHE − E°).  (12)

A surface oxygen atom may instead combine with oxygen taken directly from a water molecule:

O(pool) + H₂O → O₂ + 2H⁺ + 2e⁻.

For pure water and O₂ at 1 bar this step changes the free energy by −Δμ_O(pool) − 2e(U_RHE − E°). It runs downhill even for somewhat negative Δμ_O(pool), and the limits widen to

−2e(U_RHE − E°) < Δμ_O(pool) < 2e(U_RHE − E°).  (12a)

Below E°, with O₂ at 1 bar supplied to the electrode, the steps run backwards. The surface then lies above the negative water value, and below zero by the first route or below 2e(E° − U_RHE) by the second. The law then needs either the absence of dissolved oxygen or an exchange with water that outruns the uptake of O₂.

Q: Now to the first-principles part. My code gives me the total energy of an O₂ molecule. May I use half of it as the zero?

A: Not without a correction. The code gives the electronic energy E_el, with the nuclei at rest. The molecule also has a zero-point vibrational energy E_ZP, and the gas at temperature T has thermal energy and entropy. Therefore

½μ°_O2(T) = ½E_el + ½E_ZP + ½[g(T) − H(0)].  (13)

The last term can be estimated by hand. In the gas, translation contributes (3/2)k_BT to the enthalpy, rotation of a linear molecule k_BT, and the product of pressure and volume another k_BT. Vibration is almost unexcited at 298 K. So

½[g(T) − H(0)] ≈ ½[(7/2)(0.02569) − 0.6339] = −0.272 eV,

and the partition function gives −0.2721 eV. The zero-point energy, taken as half the observed vibrational quantum, is about 0.048 eV per atom. Anharmonicity and the spin fine structure raise it to 0.049 eV and change the sum below by about 0.001 eV, to −0.223 eV. In the harmonic model,

½μ°_O2 = ½E_el − 0.224 eV,

μ_O − ½E_el = 2e(U_RHE − E°) − 0.224 eV.  (14)

Leaving out the last term would misplace a boundary between phases that differ only in their oxygen content by 0.224/2, or about 0.11 V, on the potential axis. If hydrogen is exchanged as well, the shift is different. The vibrations of the solid have to be treated with corresponding care.

Q: Suppose my method describes O₂ badly. Can I avoid the molecule altogether?

A: Yes, by going back one step in the derivation, to μ_O = μ_w − μ°_H2 + 2eU_RHE. This needs computed energies of H₂O and H₂, with their thermal terms, and no calculation of O₂. Since μ_w belongs to the liquid, a computed water molecule in the gas also needs the measured term k_BT ln(p_sat/p°) = −0.089 eV; leaving it out shifts a boundary by 0.044 V. The two procedures differ by a definite amount. Let a subscript c mark computed quantities. The first procedure uses computed O₂ and the measured E°:

μ_O(first) = ½μ°_O2,c + Δ_fG° + 2eU_RHE.

The second uses computed water and hydrogen:

μ_O(second) = μ_w,c − μ°_H2,c + 2eU_RHE
            = ½μ°_O2,c + Δ_fG°_c + 2eU_RHE.

Subtracting gives

μ_O(second) − μ_O(first) = Δ_fG°_c − Δ_fG°.

The difference is the error of the computed formation free energy of water. With the PBE functional it is a few tenths of an eV, 0.1 V or more on the potential axis, so the choice of procedure matters. Which one gives the better oxide boundary also depends on the errors in the metal and the oxide, and this relation does not decide that.

Q: Show me the law at work on a real electrode.

A: Take an iridium anode in acid, as in water electrolysis, and ask when the dioxide is favoured over the metal. For its formation free energy from Ir and O₂ gas at 1 bar I use the rough value Δ_oxG = −2.0 eV per IrO₂. By definition

Δ_oxG = G(IrO₂) − G(Ir) − μ°_O2.

When the oxygen comes at chemical potential μ_O, the reaction Ir + 2O → IrO₂ has the free energy

ΔG = G(IrO₂) − G(Ir) − 2μ_O
   = Δ_oxG + μ°_O2 − 2(½μ°_O2 + Δμ_O)
   = Δ_oxG − 2Δμ_O.  (15)

It vanishes at Δμ_O = −1.0 eV. With the law for pure water, Δ_oxG = 4e(U_on − E°), and so

U_on = E° + Δ_oxG/(4e) = 1.229 − 0.500 = 0.729 V.  (16)

Solving the complete half-reaction Ir + 2H₂O → IrO₂ + 4H⁺ + 4e⁻ for zero free energy, with water taken from the vapour data, also gives 0.729 V.

The three regimes are these:

U_RHE = 0.400 V: Δμ_O = −1.658 eV, ΔG = +1.316 eV.
U_RHE = 0.729 V: Δμ_O = −1.000 eV, ΔG = 0.
U_RHE = 1.500 V: Δμ_O = +0.542 eV, ΔG = −3.084 eV.

At the first potential the metal is favoured, and at the last the oxide. In the limit Δ_oxG → 0 the onset moves to E°: an oxide that gains nothing over metal and O₂ gas at 1 bar needs the full potential at which water and that gas are in balance.

Q: At 1.500 V equation (11) must give an absurd pressure.

A: It gives about 10¹⁸ bar. No ideal gas exists at such a pressure, so the number is not a prediction of one. It restates Δμ_O = 0.542 eV on a logarithmic scale.

Q: And at 1.500 V oxygen is evolving, so by your own argument the law may fail. Does the conclusion about the oxide survive?

A: Within this model it does. By the wider limits (12a), Δμ_O in the surface pool lies between −0.542 and 0.542 eV. At the lower limit (15) gives ΔG = −0.916 eV, at the upper one −3.084 eV. At this potential the dioxide is favoured over the metal throughout the range. The guarantee has a limit: the lower end of (12a) keeps ΔG negative only while U_RHE < E° − Δ_oxG/(4e), which is 1.73 V at 298 K and about 1.65 V at 353 K with the values estimated below. A conclusion that needed Δμ_O = 0.5 eV, say about a higher oxide, would not be safe.

At 0.400 V the situation is different. If O₂ at 1 bar reached the surface, Δμ_O could lie anywhere between −1.658 eV and 0, or higher still if the uptake of O₂ also forms water. That range contains the onset at −1.0 eV, so the potential alone would not decide between metal and oxide.

Q: A working electrolyser is not a beaker at 298 K. How far do its conditions move your numbers?

A: Iridium-based anodes in acid electrolysers work roughly at 1.5 V against the RHE, at temperatures up to about 80 °C and at current densities of the order of 1 A/cm². The example has a typical potential but a low temperature, and it has no current. The largest possible shift among those estimated here comes from losing equilibrium with water. At 1.500 V, oxygen release can lower Δμ_O by up to 0.54 eV if both atoms of O₂ come from the surface, by (12), and by up to 1.08 eV if one comes directly from water, by (12a). The current also causes an ohmic drop. With a rough uncompensated resistance of 0.05 ohm cm², 1 A/cm² takes 0.05 V from the reading and lowers Δμ_O by 0.10 eV. The voltage of a whole cell contains cathode losses too, and must not be inserted for U_RHE.

Q: And the temperature?

A: Since dΔ_fG°/dT = −Δ_fS°, equation (6) gives

dE°/dT = Δ_fS°/(2e) = −0.5046/(2 × 298.15) V/K = −0.85 mV/K.

Over 55 K this lowers E° by about 0.047 V. With heat capacities included, E° at 353 K is 1.183 V, and the vapour data at that temperature give the same value. At fixed U_RHE, Δμ_O rises by 0.0915 eV, now relative to O₂ at 353 K.

The oxide onset moves less, because Δ_oxG changes too. If the entropy of the consumed O₂ is the one retained, Δ_oxG rises by 0.6339 × 55/298.15 = 0.117 eV, to −1.883 eV. The onset becomes 1.183 − 0.471 = 0.712 V, which is 0.017 V below its value at 298 K. The entropies and heat capacities of the two solids would lower it by a further 0.001 to 0.003 V.

Q: What about acid in the water, or pressure on it?

A: Both are small as far as the liquid is concerned. A water activity of 0.9 lowers Δμ_O by 0.0027 eV. Liquid at 30 bar, with the hydrogen of the reference still at 1 bar, raises it by 0.0005 eV. Gas pressures are not small: a reading taken against hydrogen at 30 bar corresponds to a Δμ_O lower by k_BT ln 30 = 0.087 eV, and O₂ released at 30 bar lifts the lower limit in (12) from 0 to 0.044 eV. The formation energy of the oxide matters more: an error of 0.2 eV per IrO₂ moves the onset by 0.2/4 = 0.05 V. Tabulated data can differ by more than this. Formation enthalpies near −250 kJ/mol give about −2.0 eV, an older value of −274 kJ/mol gives about −2.3 eV and an onset near 0.66 V, and an older tabulated potential of about 0.93 V for Ir/IrO₂ corresponds to about −1.2 eV.

Q: Then may I read 0.73 V as the potential at which an iridium surface starts to oxidise?

A: No. It is the potential at which bulk IrO₂ and bulk Ir have equal free energy in contact with water, for the rough formation energy chosen. Adsorbed oxygen and hydroxyl, thin surface oxides, hydrous or higher oxides and dissolved iridium were not among the competitors. Each could be favoured at some potential, and slow kinetics could delay the bulk oxide. To include another phase one needs its free energy. If it exchanges oxygen with the same water, its oxygen is counted at the same Δμ_O; any hydrogen it carries needs its own term from equation (4). For a dissolved ion, the electrons it leaves in the electrode must be counted too, with the potential and the ion's free energy both taken on the SHE scale. The values used here are collected in the numerical output below.

Computed values

```
temperature 298.15 K, kT = 0.02569 eV
input: formation enthalpy, liquid water -2.9624 eV
input: formation enthalpy, water vapour -2.5063 eV
input: T*S of liquid water 0.2162 eV
T*S of H2 gas: table 0.4038 eV, partition function 0.4036 eV
T*S of O2 gas: table 0.6339 eV, partition function 0.6339 eV
T*S of H2O gas: table 0.5835 eV, partition function 0.5832 eV
input: vapour pressure / 1 bar at 298 K: 0.0317
input: vapour pressure / 1 bar at 353 K: 0.474
T*(formation entropy), liquid water -0.5046 eV
formation free energy, liquid water -2.4578 eV
E0 at 298 K, liquid road 1.2289 V
E0 at 298 K, vapour road 1.2288 V
E0 at 353 K, liquid road 1.1831 V
E0 at 353 K, vapour road 1.1830 V
error in dmu_O from rounding E0 to 1.23 V: -0.0022 eV
shift of RHE per pH unit 0.05916 V
vessel 100000 nm^3, O2 molecules at 1 bar 2429.3
pH 0: U_SHE 1.19 V, U_RHE 1.1900 V, mean N 5.7
   dmu_O from sum -0.0777 eV, from law -0.0778 eV
pH 7: U_SHE 0.80 V, U_RHE 1.2141 V, mean N 245.2
   dmu_O from sum -0.0295 eV, from law -0.0296 eV
pH 13: U_SHE 0.45 V, U_RHE 1.2191 V, mean N 530.4
   dmu_O from sum -0.0195 eV, from law -0.0196 eV
slope of dmu_O with potential, from sum 2.00000 eV/V
thermal part of mu_O2/2 from 0 K enthalpy -0.2721 eV
zero-point energy of O2 per atom 0.0482 eV
mu_O2/2 minus half electronic energy -0.2239 eV
Ir example: rough formation free energy of IrO2 -2.0 eV
onset of IrO2: law 0.729 V, root 0.729 V (RHE)
U_RHE 0.400 V: dmu_O -1.658 eV, log10(pO2/bar) -56.0
   free energy of Ir + 2 O -> IrO2: 1.316 eV
U_RHE 0.729 V: dmu_O -1.000 eV, log10(pO2/bar) -33.8
   free energy of Ir + 2 O -> IrO2: 0.000 eV
U_RHE 1.500 V: dmu_O 0.542 eV, log10(pO2/bar) 18.3
   free energy of Ir + 2 O -> IrO2: -3.084 eV
neglected: dmu_O shift at 353 K, own O2 zero 0.0915 eV
neglected: IrO2 onset at 353 K, O2 entropy only 0.712 V
neglected: water activity 0.9: dmu_O shift -0.0027 eV
neglected: liquid at 30 bar: shift 0.00054 eV
neglected: 1 A/cm2 through 0.05 ohm cm2: shift -0.10 eV
neglected: 0.2 eV error in IrO2 moves onset 0.050 V
```
